# Number fluctuations in explicit tau-leaping of adsorption and desorption: verification in Python

```python
# Result under test: explicit tau-leaping of constant adsorption (rate a) and
# first-order desorption (rate k per molecule) has the stationary mean m = a/k
# and the variance (m + nu)/(1 - x/2), with x = k*tau and nu = E[max(-n, 0)].
# This holds for 0 < x < 2 and the "odd" rule below; the other two rules shift
# the mean. For rare negative n the variance is, to a good approximation, the
# exact variance m times 1/(1 - k*tau/2).
# Rules for negative n: "odd"    desorption count is minus Poisson(x|n|),
#                       "frozen" no desorption while n < 0,
#                       "reset"  a negative result is set to zero.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.stats import binom, poisson


def leap_matrix(m, x, rule, lo, hi):
    """Transition matrix of one leap on the integers lo..hi, and lost mass."""
    states = np.arange(lo, hi + 1)
    span = hi - lo
    counts = np.arange(span + 1)
    arrivals = poisson.pmf(counts, x * m)
    matrix = np.zeros((span + 1, span + 1))
    for i, n in enumerate(states):
        change = np.zeros(2 * span + 1)          # index = change + span
        if n > 0:
            departures = poisson.pmf(counts, x * n)
            change = np.convolve(arrivals, departures[::-1])
        elif rule == "odd":
            change[span:] = poisson.pmf(counts, x * (m + abs(n)))
        else:
            change[span:] = arrivals
        matrix[i] = change[span + lo - n: span + hi - n + 1]
    if rule == "reset":
        zero = -lo
        matrix[:, zero] += matrix[:, :zero].sum(axis=1)
        matrix[:, :zero] = 0.0
    lost = 1.0 - matrix.sum(axis=1)
    return states, matrix / matrix.sum(axis=1)[:, None], lost


def null_law(operator):
    """Normalised row vector p with p @ operator = 0."""
    system = operator.T.copy()
    system[-1] = 1.0
    rhs = np.zeros(len(system))
    rhs[-1] = 1.0
    return np.linalg.solve(system, rhs)


def moments(p, states):
    mean = p @ states
    return mean, p @ (states - mean) ** 2, p @ np.maximum(-states, 0)


def stationary(m, x, rule, lo=-200, hi=300):
    states, matrix, lost = leap_matrix(m, x, rule, lo, hi)
    p = null_law(matrix - np.eye(len(states)))
    assert abs(p @ lost) < 1e-9                  # the lattice is wide enough
    return states, matrix, p


# ---------------- physical input (rough typical values) ----------------
kB_eV = const.k / const.e                        # eV/K
torr = const.atm / 760.0                         # Pa
E_des, prefactor, T_surf = 0.15, 1e13, 80.0      # eV, 1/s, K
T_gas, p_torr, side = 300.0, 3e-6, 100.0         # K, Torr, nm
mass = (12.011 + 4 * 1.008) * const.atomic_mass  # kg


def desorption_rate(T):
    return prefactor * np.exp(-E_des / (kB_eV * T))


k = desorption_rate(T_surf)
flux = p_torr * torr / np.sqrt(2 * np.pi * mass * const.k * T_gas) * 1e-18
a = flux * side**2
m = a / k
density = m / side**2
print("CH4 on graphite, rough typical parameters")
print(f"desorption energy        {E_des:.2f} eV")
print(f"prefactor                {prefactor:.0e} 1/s")
print(f"surface temperature      {T_surf:.0f} K")
print(f"gas temperature          {T_gas:.0f} K")
print(f"pressure                 {p_torr:.0e} Torr")
print(f"cell side                {side:.0f} nm")
print(f"CH4 mass                 {mass:.4e} kg")
print(f"flux                     {flux:.3f} 1/(nm2 s)")
print(f"adsorption rate a        {a:.4e} 1/s")
print(f"desorption rate k        {k:.1f} 1/s")
print(f"mean lifetime 1/k        {1e6 / k:.1f} us")
print(f"mean number m = a/k      {m:.3f}")

# ---------------- exact process from its generator ----------------
top = 200
number = np.arange(top + 1)
generator = np.diag(np.full(top, m), 1) + np.diag(number[1:].astype(float), -1)
generator -= np.diag(generator.sum(axis=1))      # time in units of 1/k
exact_mean, exact_var, _ = moments(null_law(generator), number)
assert abs(exact_mean - m) < 1e-7 and abs(exact_var - m) < 1e-6
print(f"exact process: mean      {exact_mean:.3f}")
print(f"exact process: variance  {exact_var:.3f}")

# ---------------- tau-leaping, full stationary law ----------------
print("tau/us  k*tau   mean    variance  var/m   1/(1-k*tau/2)  nu")
for tau_us in (15.0, 50.0, 150.0, 300.0, 450.0):
    x = k * tau_us * 1e-6
    states, matrix, p = stationary(m, x, "odd")
    mean, var, nu = moments(p, states)
    factor = 1 / (1 - x / 2)
    assert abs(mean - m) < 1e-6
    assert abs(var / ((m + nu) * factor) - 1) < 1e-7
    assert nu <= m / (4 * m * (1 - x / 2) - 1)
    correlation = (p * (states - mean)) @ matrix @ (states - mean) / var
    assert abs(correlation - (1 - x)) < 1e-7
    nu_text = f"{nu:.1e}" if nu > 1e-12 else "<1e-12"
    print(f"{tau_us:5.0f}  {x:.4f}  {mean:.3f}  {var:8.3f}  "
          f"{var / m:.4f}  {factor:.4f}  {nu_text}")
    if tau_us == 150.0:
        main_x, main_var, main_corr = x, var, correlation
        main_bound = 1 / (4 * m * (1 - x / 2) - 1)
        # conditional moments of a single leap, for both signs of n
        for n in (-12, 0, 7, 60):
            row = matrix[n - states[0]]
            row_mean, row_var, _ = moments(row, states)
            assert abs(row_mean - (n + x * (m - n))) < 1e-8
            assert abs(row_var - x * (m + abs(n))) < 1e-7
print("main leap: tau = 150 us")
print(f"standard deviation exact {np.sqrt(exact_var):.3f}")
print(f"standard deviation leap  {np.sqrt(main_var):.3f}")
print(f"noise per leap 2*x*m     {2 * main_x * m:.3f}")
print(f"fraction removed x(2-x)  {main_x * (2 - main_x):.4f}")
print(f"lag-one correlation leap {main_corr:.4f}")
print(f"lag-one, exact exp(-x)   {np.exp(-main_x):.4f}")
print(f"upper bound on nu/m      {main_bound:.4f}")

# ---------------- direct simulation of the main leap ----------------
rng = np.random.default_rng(12345)
walkers = 200000
n = np.zeros(walkers, dtype=np.int64)
for _ in range(45):
    leaving = np.sign(n) * rng.poisson(main_x * np.abs(n))
    n = n + rng.poisson(main_x * m, walkers) - leaving
sim_mean, sim_var = n.mean(), n.var(ddof=1)
err_mean = np.sqrt(sim_var / walkers)
err_var = np.sqrt((np.mean((n - sim_mean) ** 4) - sim_var**2) / walkers)
assert abs(sim_mean - m) < 5 * err_mean
assert abs(sim_var - m / (1 - main_x / 2)) < 5 * err_var
print(f"simulated mean           {sim_mean:.3f} +- {err_mean:.3f}")
print(f"simulated variance       {sim_var:.2f} +- {err_var:.2f}")

# ---------------- leap length for a chosen variance error ----------------
eps = 0.05
x_eps = 2 * eps / (1 + eps)
states, _, p = stationary(m, x_eps, "odd")
assert abs(moments(p, states)[1] / m - (1 + eps)) < 1e-6
print(f"k*tau for 5 % error      {x_eps:.4f}")
print(f"tau for 5 % error        {1e6 * x_eps / k:.1f} us")

# ---------------- exact leap: binomial survivors plus Poisson ----------------
propagator = expm(generator * main_x)
survival = np.exp(-main_x)
for start in (0, 10, 50):
    law = np.convolve(binom.pmf(number, start, survival),
                      poisson.pmf(number, m * (1 - survival)))[:top + 1]
    assert np.max(np.abs(law - propagator[start])) < 1e-9

# ---------------- stability limit x = 2 of the "odd" rule ----------------
m_limit = 40
states, matrix, _ = leap_matrix(m_limit, 2.0, "odd", -400, 480)
p = (states == m_limit).astype(float)
for _ in range(5):
    _, var_old, nu_old = moments(p, states)
    p = p @ matrix
    mean, var, _ = moments(p, states)
    assert abs(mean - m_limit) < 1e-5
    assert abs(var - var_old - 4 * m_limit - 4 * nu_old) < 1e-3
print(f"x = 2, m = {m_limit}: variance after 5 leaps {var:.1f}")

# ---------------- small cell: negative populations matter ----------------
m_small, x_small = 2.0, 1.0
print(f"small cell: m = {m_small:.0f}, k*tau = {x_small:.0f}")
print(f"variance without nu      {m_small / (1 - x_small / 2):.4f}")
for rule in ("odd", "frozen", "reset"):
    states, matrix, p = stationary(m_small, x_small, rule, -120, 140)
    mean, var, nu = moments(p, states)
    if rule == "odd":
        odd_matrix = matrix
        assert nu > 1e-3 and abs(mean - m_small) < 1e-8
        assert abs(var - (m_small + nu) / (1 - x_small / 2)) < 1e-7
        bound = m_small / (4 * m_small * (1 - x_small / 2) - 1)
        assert nu <= bound
        extra = f"nu {nu:.4f} (bound {bound:.4f})"
    elif rule == "frozen":
        assert nu > 1e-3 and abs(mean - (m_small - nu)) < 1e-8
        extra = f"nu {nu:.4f}"
    else:
        delta = p @ odd_matrix @ np.maximum(-states, 0)
        assert delta > 1e-3
        assert abs(mean - (m_small + delta / x_small)) < 1e-8
        extra = f"delta {delta:.4f}"
    print(f"{rule:7s} mean {mean:.4f} variance {var:.4f} {extra}")

# ---------------- size of neglected effects ----------------
lattice = 0.246                                  # nm, graphite, rough
site_area = 3 * np.sqrt(3) / 2 * lattice**2      # one site per three hexagons
coverage = density * site_area
well, sigma = 0.013, 0.37                        # eV, nm, CH4 pair, rough


def mayer_times_r(r):
    s6 = (sigma / r) ** 6
    return (np.exp(-4 * well * (s6**2 - s6) / (kB_eV * T_surf)) - 1) * r


core = 0.1 * sigma
inner = quad(mayer_times_r, core, 2 * sigma, limit=200)[0]
outer = quad(mayer_times_r, 2 * sigma, 20 * sigma, limit=200)[0]
virial = -np.pi * (inner + outer - core**2 / 2)
attraction = 1 / (1 + 2 * virial * density) - 1
k_warm = desorption_rate(T_surf + 1)
x_warm = main_x * k_warm / k
barrier, attempt, hop = 0.01, 1e12, 0.25         # eV, 1/s, nm, rough
diffusion = 0.25 * attempt * hop**2 * np.exp(-barrier / (kB_eV * T_surf))
print("neglected effects (rough inputs)")
print(f"site area                {site_area:.4f} nm2")
print(f"coverage (site blocking) {100 * coverage:.3f} %")
print(f"pair well and diameter   {well:.3f} eV, {sigma:.2f} nm")
print(f"2D second virial coeff.  {virial:.3f} nm2")
print(f"variance/mean change     {100 * attraction:.2f} %")
print(f"k change for +1 K        {100 * (k_warm / k - 1):.1f} %")
print(f"inflation at +1 K        {1 / (1 - x_warm / 2):.4f}")
print(f"hop: {barrier:.2f} eV, {attempt:.0e} 1/s, {hop:.2f} nm")
print(f"diffusion length         {np.sqrt(diffusion / k):.0f} nm")
print(f"cell mixing time L2/D    {1e6 * side**2 / diffusion:.2f} us")
print("all assertions hold")
```

Output:

```
CH4 on graphite, rough typical parameters
desorption energy        0.15 eV
prefactor                1e+13 1/s
surface temperature      80 K
gas temperature          300 K
pressure                 3e-06 Torr
cell side                100 nm
CH4 mass                 2.6640e-26 kg
flux                     15.190 1/(nm2 s)
adsorption rate a        1.5190e+05 1/s
desorption rate k        3551.5 1/s
mean lifetime 1/k        281.6 us
mean number m = a/k      42.771
exact process: mean      42.771
exact process: variance  42.771
tau/us  k*tau   mean    variance  var/m   1/(1-k*tau/2)  nu
   15  0.0533  42.771    43.941  1.0274  1.0274  <1e-12
   50  0.1776  42.771    46.939  1.0974  1.0974  <1e-12
  150  0.5327  42.771    58.300  1.3631  1.3631  6.3e-10
  300  1.0655  42.771    91.534  2.1401  2.1401  2.2e-05
  450  1.5982  42.771   212.964  4.9792  4.9775  1.5e-02
main leap: tau = 150 us
standard deviation exact 6.540
standard deviation leap  7.635
noise per leap 2*x*m     45.571
fraction removed x(2-x)  0.7817
lag-one correlation leap 0.4673
lag-one, exact exp(-x)   0.5870
upper bound on nu/m      0.0080
simulated mean           42.760 +- 0.017
simulated variance       58.30 +- 0.19
k*tau for 5 % error      0.0952
tau for 5 % error        26.8 us
x = 2, m = 40: variance after 5 leaps 804.6
small cell: m = 2, k*tau = 1
variance without nu      4.0000
odd     mean 2.0000 variance 4.3398 nu 0.1699 (bound 0.6667)
frozen  mean 1.7837 variance 4.4767 nu 0.2163
reset   mean 2.1603 variance 3.0988 delta 0.1603
neglected effects (rough inputs)
site area                0.1572 nm2
coverage (site blocking) 0.067 %
pair well and diameter   0.013 eV, 0.37 nm
2D second virial coeff.  -0.716 nm2
variance/mean change     0.62 %
k change for +1 K        30.8 %
inflation at +1 K        1.5348
hop: 0.01 eV, 1e+12 1/s, 0.25 nm
diffusion length         1016 nm
cell mixing time L2/D    2.73 us
all assertions hold
```
